Notes on the single-file diffusion law: infinite channel and ring

1. Premises and conventions

I work on a line of sites with spacing a. A site holds at most one particle. Each particle attempts a hop at rate w to the right and at rate w to the left, and the hop takes place if the target site is empty. Particles therefore keep their order.

I define a diffusion coefficient by ⟨x²⟩ = 2Dt. A lone particle makes hops of length a at total rate 2w in independent directions, so ⟨x²⟩ = 2wa²t and D₀ = wa².

For the infinite line, each site is initially occupied with probability c, independently of the others, with 0 < c < 1. The tagged particle starts at site 0, so that site is occupied. Brackets average over the hops and over the initial arrangement. The target is ⟨x²⟩ of the tagged particle for t → ∞; "≃" means that the ratio of the two sides tends to 1.

2. Replacing hops by exchanges

I give every bond an independent Poisson clock of rate w and swap the contents of its two sites when it rings. Swapping a particle with a hole is an allowed hop at the right rate. Swapping two particles or two holes leaves the occupation unchanged. The occupation numbers thus follow the exclusion process.

The gain is that each content, particle or hole, performs a free walk with rate w per direction. Let S be the displacement of such a walk in units of a. Walks of different contents are not independent. The physical tagged particle is identified by its rank in the file, not by the content that started at site 0.

3. Particles crossing the origin

Let Q be the net number of particles that have crossed the bond between sites 0 and 1 to the right by time t. Let K be the number of contents that started at sites ≤ 0 and are now at sites ≥ 1. Every swap on that bond moves one content each way, so K contents have also gone from the right side to the left.

For the moment I let site 0 be random like the others. The clocks know nothing of the initial occupation, so for given clocks

Q = Σ (ξ_r − ξ′_r), r = 1 … K,

where all ξ and ξ′ are independent and equal 1 with probability c, otherwise 0. Each has variance c(1 − c). Hence the mean of Q is zero and

⟨Q²⟩ = 2c(1 − c)⟨K⟩.

The mean of K needs one free walk at a time:

⟨K⟩ = Σ_{i≤0} P(i + S ≥ 1) = Σ_{n≥1} P(S ≥ n) = ⟨max(S, 0)⟩ = ⟨|S|⟩/2.

The last step uses the left-right symmetry of S.

4. The mean distance of a free walk

A hop changes |S| on average only when the walker is at the origin, because |n + 1| + |n − 1| − 2|n| is 2 for n = 0 and 0 for other integers. Therefore

d⟨|S|⟩/dt = 2w P(S = 0).

From ⟨exp(ikS)⟩ = exp[−2wt(1 − cos k)] I get

P(S = 0) = (1/2π) ∫_{−π}^{π} exp[−2wt(1 − cos k)] dk.

I set k = u/√(wt). The integrand tends to exp(−u²), and since 1 − cos k ≥ 2k²/π² on this interval it stays below exp(−4u²/π²). Dominated convergence gives P(S = 0) ≃ 1/√(4πwt). The time integral of this diverges, so the leading term may be integrated:

⟨|S|⟩ ≃ 2√(wt/π).

5. Why Q becomes Gaussian

I first show that K has small relative fluctuations. Let ζ_j = 1 if the content now at site j started at a site ≤ 0, and ζ_j = 0 otherwise. Then K = Σ_{j≥1} ζ_j, and ζ is itself an exclusion process with a fixed, step-like start. Write ρ_j = ⟨ζ_j⟩ and g_ij = ⟨ζ_iζ_j⟩ − ρ_iρ_j for i < j.

For neighbours j = i + 1 the exchange rules give

d⟨ζ_iζ_j⟩/dt = w[⟨ζ_{i−1}ζ_j⟩ + ⟨ζ_iζ_{j+1}⟩ − 2⟨ζ_iζ_j⟩],

while dρ_i/dt = w(ρ_{i−1} + ρ_{i+1} − 2ρ_i) gives

d(ρ_iρ_j)/dt = w[ρ_{i−1}ρ_j + ρ_iρ_{j+1} − 2ρ_iρ_j] + w(ρ_i − ρ_j)².

Subtracting, g obeys the evolution equation of two exclusion walkers with the source −w(ρ_i − ρ_j)² on neighbouring pairs. For other pairs there is no source. The two-walker evolution preserves sign, g starts at zero and the source is never positive, so g_ij ≤ 0. Consequently

Var K ≤ Σ_{j≥1} ρ_j(1 − ρ_j) ≤ ⟨K⟩.

Since ⟨K⟩ → ∞, Chebyshev's inequality gives K/⟨K⟩ → 1 in probability.

For given K, the independent ξ and ξ′ yield

⟨exp(iqQ)⟩_K = [1 − 2c(1 − c)(1 − cos q)]^K.

I define s² = 2c(1 − c)⟨K⟩ and put q = u/s. The right side tends to exp(−u²/2), and Lévy's continuity theorem makes Q/s a standard Gaussian variable in the limit.

6. From the crossing number to the tagged particle

Let X = x/a. For m ≥ 1, let n_m be the number of particles at sites 1 … m − 1 at time t. The number of particles now at sites ≥ m exceeds the number initially at sites ≥ 1 by Q − n_m. Because the order is kept, the tagged particle is at or beyond m when this excess is at least 1, and not otherwise:

X ≥ m if and only if Q ≥ 1 + n_m.

I now restore the condition that site 0 is initially occupied. In the exchange picture this alters one content, so Q and n_m each change by at most 1. That shift vanishes after division by s.

Without the condition, the exchanges merely permute independent occupations, so the sites at time t are again independently occupied with probability c. Thus n_m has mean c(m − 1) and variance c(1 − c)(m − 1). For fixed y > 0 I take m as the smallest integer ≥ ys/c. Then n_m/s has mean tending to y and variance of order 1/s, so n_m/s → y in probability. It follows that

P(X ≥ ys/c) → P(Z ≥ y), with Z a standard Gaussian.

Reflection supplies the negative side. So cX/s becomes Gaussian with unit variance.

Convergence of the distribution does not by itself give the second moment, so I check the tails. With v = 2c(1 − c), the sum for Q has

⟨Q⁴⟩_K = Kv[1 + 3(K − 1)v].

Together with ⟨K²⟩ ≤ ⟨K⟩² + ⟨K⟩ this bounds ⟨Q⁴⟩ by a constant times s⁴ once s ≥ 1. If X ≥ m, then either n_m ≤ cm/2 or Q > cm/2. The first probability falls exponentially with m by Chernoff's bound; the second is at most a constant times s⁴/m⁴ by Markov's inequality. The shifts by 1 change only the constants for large m. Summing 2mP(X ≥ m)/s² over m > Ms leaves a constant times 1/M², plus a term that vanishes as s → ∞. Distant tails therefore contribute arbitrarily little for large M, uniformly at late times, and the second moment converges too:

⟨X²⟩ ≃ s²/c² = [(1 − c)/c]⟨|S|⟩.

Inserting the asymptotic form of ⟨|S|⟩ and D₀ = wa², I obtain the single-file law

⟨x²⟩ ≃ [(1 − c)/c] a √(4D₀t/π),

with a Gaussian displacement after scaling by its width.

7. Closing the channel into a ring

Now I take a ring of L sites, with L greater than two, and N particles, 1 ≤ N ≤ L − 1. Every arrangement is initially equally likely. Each allowed hop and its reverse have the same rate, so this distribution is stationary.

Let x_i be the displacement of particle i, counted through full turns, and Y = Σ x_i. Let R be the number of particles with an empty site on their right. Each unbroken block of particles has one right end and one left end, so R also counts the particles with an empty site on their left. The possible hops give

d⟨Y²⟩/dt = w⟨R[(Y + a)² + (Y − a)² − 2Y²]⟩ = 2wa²⟨R⟩.

A given site is occupied with probability N/L, and its right neighbour is then empty with probability (L − N)/(L − 1). Summing over L sites,

⟨R⟩ = N(L − N)/(L − 1).

The mean displacement x̄ = Y/N therefore satisfies, at every t ≥ 0,

⟨x̄²⟩ = 2D*t, D* = D₀(L − N)/[N(L − 1)].

It remains to connect x̄ with one tagged particle. On the unrolled ring the distance between two given particles, taken in order, stays between 0 and La. Their displacements hence differ by less than La, and so |x_i − x̄| < La. By Minkowski's inequality the root-mean-square values of x_i and x̄ differ by at most La. Divided by √t this difference vanishes, so the tagged particle has the same long-time coefficient D*.

Independent hops at the same mean rate would give D₀(L − N)/(L − 1). The correlation factor on the ring is thus 1/N.

To compare the two laws I set c = N/L and equate [(1 − c)/c] a √(4D₀t/π) with 2D*t. The occupation cancels, and the curves cross at

t× = (L − 1)²a²/(πD₀).

This time marks the intersection of two asymptotes.

8. Illustration: charged spheres in a circular microchannel

I model charged silica spheres in a circular channel too narrow for passing. Their repulsion is represented by site exclusion with an assumed spacing a = 4 µm. I also assume L = 60 sites and a free-sphere coefficient D₀ = 0.2 µm²/s. The ring holds N = 24 spheres, so c = 0.4, its circumference is 240 µm and w = 0.0125 s⁻¹.

For an unbounded channel with the same a, D₀ and c, the leading term at t = 3600 s is ⟨x²⟩ = 182 µm², a root-mean-square displacement of 13.5 µm. A lone sphere would have 37.9 µm.

On the ring, D* = 0.00508 µm²/s, which is 0.0254 of D₀. The two asymptotes cross at t× = 8.86 × 10⁴ s. Over 86400 s, the mean displacement x̄ of the 24 spheres has a root-mean-square value of 29.6 µm.